The bond angle of silyl from its silicon-29 hyperfine coupling

**Problem**

The silyl radical, SiH₃, is one of the fragments through which silane delivers silicon to a growing film. It has three equivalent Si–H bonds and one unpaired electron. Its isotropic silicon-29 hyperfine coupling is given as 266 G in magnitude. The silicon-29 nucleus has spin 1/2 and a magnetic moment of magnitude 0.5553 nuclear magnetons.

(a) What share of silicon 3s character does the orbital of the unpaired electron have?

(b) If the four valence hybrids of silicon are orthogonal and the bond hybrids point at the hydrogen atoms, what is the H–Si–H angle?

(c) How far do the answers depend on the atomic reference and on the hybrid picture?

The silicon-29 moment is negative, so positive spin density at the nucleus gives a negative coupling constant. Magnitudes are used below, counted as positive when the spin density is positive. Densities at the nucleus are in bohr⁻³, and orbital energies are in hartree. The electron has the free-electron g factor.

**A first estimate by scaling**

A p orbital vanishes at the nucleus, so the isotropic coupling measures s character. We need the coupling that one full 3s electron would produce, and hence the density |ψ₃ₛ(0)|².

Very close to the nucleus the potential is −Z/r, with Z = 14, and is so deep that the small valence energy hardly matters. All valence s orbitals therefore have the same shape there and differ in normalization. Semiclassically, the chance of finding the electron in this region is proportional to the number of visits per unit time, which is 1/T for a radial period T. Thus

|ψ(0)|² ≈ C(Z)/T.

A hydrogen-like ns orbital fixes C(Z). Its energy is −Z²/(2n²), and the semiclassical frequency is the derivative of the energy with respect to n:

2π/T = Z²/n³, so T = 2πn³/Z².

Its density at the nucleus is Z³/(πn³). Multiplying the two gives C(Z) = 2Z.

For most of its period the silicon 3s electron is outside the core. The charge it sees there falls from about 4 at the edge of the core towards 1 far away. As a rough simplification, take it as 1 throughout and write the energy as −1/(2ν²). Then T ≈ 2πν³, and

|ψ₃ₛ(0)|² ≈ 2Z/(2πν³) = Z/(πν³).

The 3s energy is close to −0.5 hartree (the atomic calculation below gives −0.499), so ν ≈ 1 and the density is about 14/π = 4.46 bohr⁻³. One bohr⁻³ of silicon spin density gives 317.13 G, a factor derived in the next section. A full 3s electron would then give about 1413 G, and the s share is

266/1413 ≈ 0.188.

For the angle, use two familiar arrangements. A planar radical has its odd electron in a pure p orbital and an angle of 120°. Four equal hybrids have an s share of 1/4 each and an angle of 109.47°. A straight line between these points gives

θ ≈ 120° − (10.53°)(0.188/0.25) ≈ 112.1°.

The first estimate is therefore 19 per cent s character and an angle of 112°.

**Solution of the hybrid model**

*From spin density to field splitting.* Represent the nucleus by a uniformly magnetized sphere of radius R and moment m along z. The field inside is uniform:

B_in = μ₀ · 2m/(4πR³).

If R is much smaller than the scale on which the orbital changes, the probability of finding the electron inside is |ψ(0)|² · 4πR³/3. The inner region contributes to the average field

B_in · |ψ(0)|² · 4πR³/3 = (2/3) μ₀ m |ψ(0)|².

The radius has cancelled. Outside, the z component of the dipole field is proportional to (3cos²χ − 1)/r³, where χ is the angle from z. For a spherical density its angular average vanishes, because

∫₋₁¹ (3c² − 1) dc = [c³ − c]₋₁¹ = 0.

In a strong external field the nuclear moment along the field is g_N μ_N m_I, with m_I = ±1/2. The nuclear g factor has magnitude 0.5553/(1/2) = 1.1106. The two values of m_I differ by one, so the separation of the two resonance lines is, to leading order in coupling over external field,

a = (2/3) μ₀ |g_N| μ_N |ψ(0)|².

With the density in bohr⁻³, the prefactor is 317.13 G bohr³. In frequency units the given coupling is g_e μ_B a/h = 745.5 MHz.

*The full 3s electron.* The reference is a spherically averaged silicon atom in the configuration 3s²3p². Write each orbital as a radial function u(r)/r times an angular function. The radial equation is

−½u″ + [l(l + 1)/(2r²) + V(r)]u = εu.

The potential V contains the nuclear attraction, the electrostatic repulsion of the electron cloud and Slater's local exchange potential,

V_x = −(3/2)(3n/π)^(1/3),

where n is the electron density. Wherever the resulting V is weaker than −1/r, it is replaced by −1/r, since an electron far from a neutral atom sees the singly charged ion left behind. The equations were solved self-consistently on a radial polynomial grid.

For an s orbital the angular function is 1/√(4π), and u(r)/r tends to u′(0) at the nucleus. Therefore

|ψ₃ₛ(0)|² = u′(0)²/(4π) = 5.120 bohr⁻³,

and the coupling of a full 3s electron is

a₃ₛ = 317.13 × 5.120 ≈ 1624 G.

*The s share.* Let the unpaired electron occupy one normalized silicon hybrid,

h_n = √s_n · 3s + √(1 − s_n) · 3p_z.

This assumes that none of the orbital lies on hydrogen and that the paired electrons have no net spin density at the nucleus. At the nucleus the 3p term vanishes, so |h_n(0)|² = s_n|ψ₃ₛ(0)|². The coupling is proportional to this density, and

s_n = a/a₃ₛ = 266/1623.6 = 0.1638.

*What remains for the bonds.* The radical hybrid and the three bond hybrids are four orthonormal combinations of one 3s and three 3p orbitals. Their coefficients form a 4 × 4 orthogonal matrix. In such a matrix the squares in each column sum to one as well as those in each row. The 3s column gives

s_n + 3s_b = 1,

where s_b is the s share of each of the three equivalent bond hybrids. Hence

s_b = (1 − s_n)/3 = 0.2787.

*From orthogonality to angle.* Let e_i be the unit vector along bond i. The bond hybrid is

h_i = √s_b · 3s + √(1 − s_b) · (e_i · 3p),

where 3p denotes the vector of the three p orbitals. The 3s and 3p orbitals are orthonormal, so the overlap of two bond hybrids is

⟨h_i|h_j⟩ = s_b + (1 − s_b) e_i · e_j = s_b + (1 − s_b) cos θ.

Setting it to zero gives cos θ = −s_b/(1 − s_b). The sum rule gives 1 − s_b = (2 + s_n)/3, and the factors of 3 cancel:

cos θ = −(1 − s_n)/(2 + s_n).

For the present share,

cos θ = −0.8362/2.1638 = −0.3864, so θ = 112.7°.

The bond hybrids must also be orthogonal to the radical hybrid. Let β be the angle between a bond and the direction of the large lobe of h_n. The condition is

√(s_n s_b) + √[(1 − s_n)(1 − s_b)] cos β = 0.

Solving for cos β and squaring, then inserting s_b, gives

cos²β = s_n s_b/[(1 − s_n)(1 − s_b)] = s_n/(2 + s_n).

Three bonds spaced by 120° around the axis obey

cos θ = cos²β + sin²β cos 120° = (3cos²β − 1)/2.

Inserting cos²β gives [3s_n − (2 + s_n)]/[2(2 + s_n)] = −(1 − s_n)/(2 + s_n), the same angle as before. The two orthogonality conditions are compatible with threefold symmetry. The negative sign of cos β places the hydrogens on the side away from the large lobe.

*Limits and sensitivity.* At s_n = 0 the formula gives cos θ = −1/2 and the planar angle of 120°. At s_n = 1/4 it gives cos θ = −1/3 and the tetrahedral angle of 109.47°. At s_n = 1 the bonds are made from pure p orbitals and the angle is 90°. More s character in the radical orbital leaves less for the bonds and closes the angle between them.

To find the rate, differentiate both sides with respect to s_n:

−sin θ dθ/ds_n = [(2 + s_n) + (1 − s_n)]/(2 + s_n)² = 3/(2 + s_n)².

Thus

dθ/ds_n = −3/[(2 + s_n)² sin θ].

At the present share this is −0.40° for each additional percentage point of s character. An error of several points in the share moves the angle by only a few degrees.

**Comparison of the estimate and the solution**

The scaling estimate of the density, 4.46 bohr⁻³, is 13 per cent below the value 5.12 bohr⁻³ from the Slater-exchange atom. It therefore gives a larger share, 18.8 instead of 16.4 per cent. In the relation |ψ(0)|² = 2Z/T, the Slater-exchange density corresponds to an effective period of 28/5.12 = 5.47 atomic units, shorter than the assumed 2π = 6.28. The cause of this difference was not determined.

The angles, 112.1° and 112.7°, are close mainly because the angle responds weakly to the share. In addition, two differences partly cancel. At the estimated share of 0.188, the orthogonality formula gives 111.8°. The straight line lies 0.3° above it, while the excess share lowers the angle by about 1.0°. The good agreement in angle is thus partly fortuitous. The scaling argument nevertheless gives the right size of both answers from a single atomic quantity, the 3s energy.

**How firm is the inference?**

*The atomic reference.* The coupling of a full 3s electron is a calculated quantity. Replacing the Slater-exchange atom by a restricted open-shell Hartree–Fock calculation of the triplet atom, with a large Gaussian basis containing steep s functions, gives

|ψ₃ₛ(0)|² = 3.810 bohr⁻³ and a₃ₛ = 1208 G.

Other common definitions of the doubly occupied orbitals move this density by less than 1 per cent. The same 266 G now implies 266/1208 = 22.0 per cent s character and an angle of 110.6°. The answer of about 16 per cent therefore belongs to the Slater-exchange reference. The choice of reference changes the share by about a third of its value but changes the angle by only 2.2°.

*An independent geometry.* The molecular geometry can be calculated without using the coupling. The energy was computed at six geometries by unrestricted second-order perturbation theory (UMP2) with a 6-311G** basis and uncorrelated silicon core electrons. The minimum of the quadratic surface through these energies has a bond length of 1.475 Å and an angle of 111.2°. This lies between the angles inferred with the two atomic references. It is a computed equilibrium angle with a modest basis, not a measurement.

*The electron on hydrogen and spin polarization.* At this geometry an unrestricted B3LYP calculation was made with steep, uncontracted s functions on silicon. The natural orbitals of its total electron density include one that holds a single electron. This orbital was projected onto orthonormal atomic-like orbitals adapted to the molecule. Its weights are 11.9 per cent silicon s, 83.5 per cent silicon p and 4.5 per cent hydrogen.

The calculated coupling is 170 G. The singly occupied orbital supplies 154 G of it directly. The other 16 G comes from spin polarization: the unpaired electron makes the spin-up and spin-down distributions of the paired electrons slightly different. This part does not measure the s share of the radical orbital.

These two neglected effects act in opposite directions. Removing 16 G from the given coupling leaves 250 G, or 15.4 per cent of the Slater reference. Dividing by the 95.5 per cent of the orbital that lies on silicon raises the s share of the silicon hybrid to 16.1 per cent. The formula then gives 112.8°, almost the original result. This near cancellation belongs to the B3LYP corrections at this geometry. With unrestricted Hartree–Fock the spin polarization is about 46 G instead of 16 G, and the same procedure gives about 14 per cent and 113.7°.

The cancellation also fails for a planar radical. With the bond length held fixed, the same B3LYP method gives 54 G at 120°, although the direct part vanishes by symmetry. All of this coupling is spin polarization. The simple inference would read it as 54/1624 = 3.3 per cent s character and would assign an angle of about 118.4° to a planar molecule.

*The hybrid picture itself.* The B3LYP coupling is 36 per cent below the given 266 G, so this calculation does not confirm the inferred share. It does offer a test of the angle formula on its own terms. The silicon part of its singly occupied orbital has an s share of

11.94/(11.94 + 83.53) = 12.5 per cent.

The formula turns this into 114.3°, about 3° wider than the geometry at which the orbital was calculated. The formula assumes that the silicon hybrids in the bonds are orthogonal and point at the nuclei. In a real molecule the complete bond orbitals can be orthogonal while their silicon parts are not, because each bond also has a part on hydrogen. The silicon parts need not point exactly at the nuclei either. How much each departure contributes to the 3° was not determined. The discrepancy shows that an angle from hybrid orthogonality should not be trusted to a fraction of a degree.

*The radical in a deposition reactor.* Silyl in silane deposition is a free, warm gas molecule, whereas a coupling may have been measured on radicals held in a cold solid. The model has a rigid, isolated radical. Real silyl moves along its umbrella coordinate, so a measured coupling is an average over geometries and may also be shifted by the surrounding solid. The B3LYP values fall by 116 G as the angle opens from 111.2° to 120°, an average of 13 G per degree at fixed bond length. The fall is not uniform: near 111° it is only about 8 G per degree. A change of 13 G in the measured coupling would alter the inferred share by 0.8 percentage points and the inferred angle by 0.3°. The actual vibrational average and the effect of a solid were not calculated.

Relativity was also omitted. Its natural scale is (Zα)², where α is the fine-structure constant, and this is 1.0 per cent for silicon. The numerical coefficient that multiplies this scale was not determined and may be larger than one. Even a three per cent change in the reference coupling would change the angle by only about 0.2°, which is small beside the 2.2° between the two atomic references.

**Answers**

(a) With the Slater-exchange atom as reference, the radical orbital has about 16 per cent silicon 3s character.

(b) Hybrid orthogonality then gives an H–Si–H angle of about 113°.

(c) The Hartree–Fock reference gives 22 per cent and 111° instead. The inferred share is therefore sensitive to the reference, while both angles describe a pyramid somewhat flatter than a tetrahedral one. The hybrid model adds an error of its own, which amounts to about 3° in the B3LYP example.
